# Urbach tail from thermal fluctuations: limits and scaling

## Model

A vertical optical transition has energy $E_0-bx^2$, with $b>0$ and $E_0$ independent of temperature. The coordinate $x$ is the sum of two independent, zero-mean Gaussian parts:

- a harmonic vibration of mass $M$ and angular frequency $\Omega$, with variance $s_0\coth(\hbar\Omega/2kT)$, where $s_0=\hbar/(2M\Omega)$;
- frozen disorder, with temperature-independent variance $s_d$.

The variances add to $s=\langle x^2\rangle$. Absorption is taken as proportional to the probability density $p$ of the transition energy, with a constant factor.

At depth $\Delta=E_0-E>0$, the two points $x=\pm\sqrt{\Delta/b}$ contribute, each with weight $1/(2\sqrt{b\Delta})$. Hence

$$p=\frac{e^{-\Delta/E_U}}{\sqrt{\pi E_U\Delta}},\qquad E_U=2bs .$$

## Dimensional analysis

The six quantities $b,M,\Omega,\hbar,kT,s_d$ contain three independent dimensions, so $E_U/\hbar\Omega$ depends on three groups:

$$\sigma_0=\frac{M\Omega^2}{2b},\qquad t=\frac{2kT}{\hbar\Omega},\qquad D=\frac{s_d}{s_0}.$$

Inserting $s$ gives

$$E_U=\frac{\hbar\Omega}{2\sigma_0}\left[\coth\frac1t+D\right],\qquad \sigma\equiv\frac{kT}{E_U}=\frac{\sigma_0t}{\coth(1/t)+D}.$$

The exponential is therefore $e^{-\sigma\Delta/kT}$. For $D=0$, the steepness parameter is $\sigma=\sigma_0t\tanh(1/t)$.

## Regimes

| Regime | Result with leading correction |
|---|---|
| $t\ll1$ | $\sigma\simeq\dfrac{\sigma_0t}{1+D}\left[1-\dfrac{2e^{-2/t}}{1+D}\right]$ |
| $t\gg1$ and $t\gg D$ | $\sigma\simeq\sigma_0\left[1-\dfrac Dt+\dfrac{D^2-1/3}{t^2}\right]$ |
| $D\ll\coth(1/t)$ | $\sigma\simeq\sigma_0t\tanh(1/t)\,[1-D\tanh(1/t)]$ |
| $D\gg\coth(1/t)$ | $\sigma\simeq\dfrac{\sigma_0t}{D}\left[1-\dfrac{\coth(1/t)}{D}\right]$ |

Disorder changes the leading high-temperature correction from order $t^{-2}$ to order $t^{-1}$. At fixed $t$ and $D$, $E_U/\hbar\Omega\propto1/\sigma_0$, so $\sigma_0$ has no crossover.

**Crossovers**

- Vibration: the limits $1$ and $t$ of $\coth(1/t)$ meet at $t=1$.
- Steepness: the leading limits of $\sigma$ meet at $t=1+D$.
- Disorder: its share equals the vibrational share at $\coth(1/t)=D$, which has a solution for $D>1$.

**Depth.** The local logarithmic slope defines an apparent energy $E_a$:

$$\frac1{E_a}=-\frac{d\ln p}{d\Delta}=\frac1{E_U}+\frac1{2\Delta}.$$

Thus $E_a\simeq E_U(1-E_U/2\Delta)$ for $\Delta\gg E_U$, and $E_a\simeq2\Delta(1-2\Delta/E_U)$ for $\Delta\ll E_U$. The crossover is at $\Delta=E_U/2$.

## Focus

The lines $\ln(p\sqrt{\pi E_U\Delta})=-\Delta/E_U$ extrapolate to a common focus at $E=E_0$, with or without disorder. The curves of $p$ itself cross in pairs, at

$$\Delta_\times=\frac{E_1E_2\ln(E_2/E_1)}{2(E_2-E_1)},$$

where $E_1$ and $E_2$ are the two values of $E_U$. Remove the prefactor before looking for the focus.

## Numbers: a model of hydrogenated amorphous Si

Take $E_U=$ 50 meV at 300 K, with assumed $\hbar\Omega=$ 40 meV and assumed $\sigma_0=$ 2. The vibrational share is 15.4 meV, which leaves 34.6 meV for disorder and gives $D=$ 3.46.

| $T$ (K) | $E_U$ (meV) | $\sigma$ |
|---|---|---|
| 100 | 44.8 | 0.192 |
| 300 | 50 | 0.517 |
| 600 | 61.7 | 0.838 |

The vibrational, disorder and steepness crossovers lie at 232 K, 780 K and 1030 K in this model. At 300 K the vibration is past its own crossover, yet disorder still supplies the larger share of $E_U$.

At 300 K and $\Delta=$ 300 meV, the apparent energy is 46.2 meV. The 300 K curve of $p$ crosses the 100 K curve at $\Delta_\times=$ 23.6 meV and the 600 K curve at 27.7 meV, so the three curves share no focus.